# Thermal Grating Decay with Quartic Phonon Scattering: The 7/4 Power: a program that tests the result

```python
"""
Result under test: classical Debye phonons (one speed v, heat capacity per
frequency ~ w^2 up to w_D) whose collisions, at rate A w^4, restore a common
local temperature. A thermal grating exp(iqx) then decays at the rate Gamma,
    Gamma*tau_D = c X^(7/4) [1 - X^(1/4)/c + ...],  c = 3 pi/(22 sin(pi/8)),
for X = q*Lambda_D -> 0, where tau_D = 1/(A w_D^4) and Lambda_D = v*tau_D.
Scaled symbols: u = w/w_D, rates in 1/tau_D, gamma = Gamma*tau_D,
mu = cosine between the phonon velocity and the grating wavevector.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

C_LEAD = 3 * np.pi / (22 * np.sin(np.pi / 8))


def gauss(n, a=0.0, b=1.0):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def streaming_loss(y):
    """1 - y*arccot(y), with a series at large y to avoid cancellation."""
    y = np.asarray(y, dtype=float)
    z = 1 / np.where(y > 30, y, 30.0) ** 2
    series = z / 3 - z**2 / 5 + z**3 / 7 - z**4 / 9
    return np.where(y > 30, series, 1 - y * np.arctan2(1.0, y))


def einstein(z):
    """Heat capacity of an oscillator over its classical value, z = hbar*w/kT."""
    z = np.maximum(z, 1e-8)
    return (z / 2 / np.sinh(z / 2)) ** 2


def slow_rate(X, b=0.0, wall=0.0, elastic=False, quantum=0.0,
              optical=0.0, bent=False):
    """Root gamma of the continued dispersion relation.
    b: added rate b*u^2; wall: added constant rate;
    both added rates thermalize; elastic: the quartic
    collisions keep the frequency; quantum: hbar w_D/kT; optical: heat capacity
    of immobile modes over the classical acoustic one; bent: sine dispersion."""
    edges = np.concatenate([[0.0], np.geomspace(0.1 * np.sqrt(X), 1, 60)])
    pieces = [gauss(12, lo, hi) for lo, hi in zip(edges[:-1], edges[1:])]
    k = np.concatenate([p[0] for p in pieces])
    weight = 3 * k**2 * np.concatenate([p[1] for p in pieces])
    u = 2 / np.pi * np.sin(np.pi * k / 2) if bent else k
    speed = np.cos(np.pi * k / 2) if bent else np.ones_like(k)
    weight = weight * einstein(quantum * u)
    thermalizing = b * u**2 + wall + (0 if elastic else u**4)
    total = u**4 + b * u**2 + wall
    if optical > 0:
        weight = np.append(weight, optical)
        speed = np.append(speed, 1e-6)
        thermalizing = np.append(thermalizing, 1.0)
        total = np.append(total, 1.0)
    scale = C_LEAD * X**1.75

    def imbalance(g):
        gam = g * scale
        y = (total - gam) / (X * speed)
        B = np.arctan2(1.0, y) / (X * speed)
        lost = streaming_loss(y) - gam * B
        return np.sum(weight * thermalizing * lost
                      / (lost + B * thermalizing)) / scale

    return scale * brentq(imbalance, 0.0, 1.5, xtol=1e-14, rtol=1e-13)


def exponent(X, **options):
    step = 0.02
    up = slow_rate(X * np.exp(step), **options)
    down = slow_rate(X * np.exp(-step), **options)
    return np.log(up / down) / (2 * step)


def simulate(X, dt, steps, elastic=False):
    """Energy of the grating from the Boltzmann equation, stepped in time."""
    u, wu = gauss(80)
    mu, wmu = gauss(120)
    heat = 3 * u**2 * wu
    rate = u**4
    operator = rate[:, None] + 1j * X * mu[None, :]
    below = 1 + dt / 2 * operator
    P = (1 - dt / 2 * operator) / below
    Q = dt / 2 * rate[:, None] / below
    stay = 1 - Q.real @ wmu
    h = np.ones_like(operator)
    T = np.ones_like(u)
    energy = np.empty(steps + 1)
    energy[0] = heat.sum()
    for n in range(1, steps + 1):
        part = P * h + Q * T[:, None]
        mean = part.real @ wmu
        if elastic:
            T = mean / stay
        else:
            T = np.full_like(u, np.sum(heat * rate * mean)
                             / np.sum(heat * rate * stay))
        h = part + Q * T[:, None]
        energy[n] = heat @ (h.real @ wmu)
    return energy


# Prefactor by quadrature, with q*Lambda = s^4
def integrand(s):
    return 3 * s**-8 * float(streaming_loss(s**-4))


short_paths = quad(integrand, 0, 1, epsabs=1e-12)[0]
long_paths = quad(integrand, 1, np.inf, epsabs=1e-12)[0]
c_quad = short_paths + long_paths
assert abs(c_quad / C_LEAD - 1) < 1e-8
print(f"prefactor c, closed form: {C_LEAD:.6f}")
print(f"prefactor c, quadrature: {c_quad:.6f}")
print(f"share of decay from q*Lambda > 1: {long_paths / c_quad:.3f}")

# Time-stepped Boltzmann equation against the dispersion relation
sim_rates = []
for X, dt, steps in ((0.01, 5.0, 1600), (0.003, 20.0, 3000)):
    E = simulate(X, dt, steps)
    half, quarter = steps // 2, steps // 4
    late = np.log(E[half] / E[steps]) / (dt * (steps - half))
    early = np.log(E[quarter] / E[half]) / (dt * (half - quarter))
    root = slow_rate(X)
    assert abs(late / root - 1) < 2e-3
    assert abs(early / late - 1) < 5e-3
    amplitude = E[half] * np.exp(root * dt * half)
    assert abs(amplitude - 1) < 0.03
    sim_rates.append(late)
    print(f"X={X}: gamma simulated {late:.4e}, root {root:.4e}")
    print(f"X={X}: amplitude of the exponential {amplitude:.4f}")
sim_power = np.log(sim_rates[0] / sim_rates[1]) / np.log(0.01 / 0.003)
print(f"simulated exponent between these X: {sim_power:.3f}")

# Approach to the limit
for X in (1e-4, 1e-6, 1e-8):
    ratio = slow_rate(X) / (C_LEAD * X**1.75)
    assert abs(ratio - (1 - X**0.25 / C_LEAD)) < 2 * X**0.75
for X in (1e-2, 1e-4, 1e-8, 1e-16):
    ratio = slow_rate(X) / (C_LEAD * X**1.75)
    print(f"X={X:.0e}: gamma/leading {ratio:.5f}, "
          f"local exponent {exponent(X):.5f}")
assert abs(exponent(1e-16) - 1.75) < 1e-4

# An added quadratic rate restores diffusion at the smallest wavevectors
b_test, X_test = 0.1, 1e-10
diffusive = X_test**2 * np.arctan(1 / np.sqrt(b_test)) / np.sqrt(b_test)
assert abs(slow_rate(X_test, b=b_test) / diffusive - 1) < 1e-3
power_b = exponent(X_test, b=b_test)
assert abs(power_b - 2) < 1e-3
print(f"exponent with added rate 0.1 u^2, X=1e-10: {power_b:.4f}")

# Purely elastic collisions: time for the energy to fall to 1/e
fall_times = []
for X, dt, steps in ((0.02, 2.0, 3000), (0.01, 5.0, 4800)):
    E = simulate(X, dt, steps, elastic=True)
    assert E[-1] < np.exp(-1)
    n = int(np.argmax(E < np.exp(-1)))
    part = (np.log(E[n - 1]) + 1) / np.log(E[n - 1] / E[n])
    fall_times.append(dt * (n - 1 + part))
power_elastic = np.log(fall_times[1] / fall_times[0]) / np.log(2)
assert abs(power_elastic - 2) < 0.03
print(f"exponent, purely elastic collisions: {power_elastic:.3f}")

# Worked example: strongly point-disordered InP, rough inputs
speed = 3.3            # nm/ps
lattice = 0.587        # nm
path_D = 2.0           # nm, mean free path at the Debye frequency
period = 1000.0        # nm
temperature = 300.0    # K
kappa_clean = 70.0     # W/(m K), clean crystal, anharmonic scattering only
optical_meV = 40.0     # meV, optical phonon energy
wafer = 5e5            # nm
k_D = (6 * np.pi**2 * 4 / lattice**3) ** (1 / 3)
omega_D = speed * k_D
tau_D = path_D / speed
q = 2 * np.pi / period
X = q * path_D
heat_capacity = 3 * const.k * 4 / (lattice * 1e-9) ** 3
tau_anh = kappa_clean / (heat_capacity * (speed * 1e3) ** 2) * 1e12
b = tau_D / tau_anh
debye_meV = const.hbar * omega_D * 1e12 / const.e * 1e3
kT_meV = const.k * temperature / const.e * 1e3
z_D = debye_meV / kT_meV
optical = float(einstein(optical_meV / kT_meV))

print(f"InP inputs: v {speed} nm/ps, a {lattice} nm, T {temperature:.0f} K")
print(f"Lambda_D {path_D} nm, period {period:.0f} nm, wafer {wafer:.0f} nm")
print(f"clean conductivity {kappa_clean:.0f} W/(m K), "
      f"optical energy {optical_meV:.0f} meV")
print(f"Debye wavevector: {k_D:.2f} 1/nm")
print(f"Debye frequency: {omega_D:.2f} rad/ps")
print(f"Debye energy: {debye_meV:.2f} meV, kT: {kT_meV:.2f} meV")
print(f"tau_D: {tau_D:.4f} ps")
print(f"q: {q:.6f} 1/nm, X: {X:.5f}, X^(1/4): {X**0.25:.4f}")
print(f"classical acoustic heat capacity: {heat_capacity:.3e} J/(m^3 K)")

gamma = slow_rate(X)
to_per_ns = 1e3 / tau_D
leading = C_LEAD * X**1.75
two_term = leading - X**2
conductivity = gamma * to_per_ns * 1e9 * heat_capacity / (q * 1e9) ** 2
print(f"Gamma, leading 7/4 law: {leading * to_per_ns:.4f} 1/ns")
print(f"Gamma, two terms: {two_term * to_per_ns:.4f} 1/ns")
print(f"Gamma, full root: {gamma * to_per_ns:.4f} 1/ns")
print(f"decay time, full root: {1 / (gamma * to_per_ns):.3f} ns")
print(f"apparent conductivity: {conductivity:.2f} W/(m K)")
print(f"local exponent, pure model: {exponent(X):.3f}")

print(f"anharmonic time at w_D: {tau_anh:.3f} ps, b: {b:.4f}")
print(f"b^2: {b**2:.5f}, period where X=b^2: "
      f"{2 * np.pi * path_D / b**2:.0f} nm")
print(f"optical/classical acoustic heat capacity: {optical:.3f}")
effects = {
    "anharmonic, all collisions thermalize": dict(b=b),
    "anharmonic, quartic part elastic": dict(b=b, elastic=True),
    "quantum heat capacity": dict(quantum=z_D),
    "optical heat storage": dict(optical=optical),
    "bent dispersion": dict(bent=True),
    "wafer faces": dict(wall=path_D / wafer),  # faces taken to thermalize
}
for name, options in effects.items():
    change = 100 * (slow_rate(X, **options) / gamma - 1)
    print(f"change of Gamma, {name}: {change:+.2f} %")
# b keeps the value sized to kappa_clean with straight dispersion and
# classical heat capacity; the bent, quantum model would need a smaller b
together = dict(b=b, elastic=True, quantum=z_D, optical=optical,
                bent=True, wall=path_D / wafer)
gamma_all = slow_rate(X, **together)
print(f"Gamma, all effects together: {gamma_all * to_per_ns:.4f} 1/ns")
print(f"local exponent, all effects: {exponent(X, **together):.3f}")
print(f"local exponent, anharmonic only added: {exponent(X, b=b):.3f}")
print("OK")
```

Output:

```
prefactor c, closed form: 1.119461
prefactor c, quadrature: 1.119461
share of decay from q*Lambda > 1: 0.151
X=0.01: gamma simulated 2.6431e-04, root 2.6426e-04
X=0.01: amplitude of the exponential 0.9952
X=0.003: gamma simulated 3.4606e-05, root 3.4605e-05
X=0.003: amplitude of the exponential 0.9978
simulated exponent between these X: 1.689
X=1e-02: gamma/leading 0.74648, local exponent 1.68094
X=1e-04: gamma/leading 0.91183, local exponent 1.72643
X=1e-08: gamma/leading 0.99107, local exponent 1.74775
X=1e-16: gamma/leading 0.99991, local exponent 1.74998
exponent with added rate 0.1 u^2, X=1e-10: 2.0000
exponent, purely elastic collisions: 1.999
InP inputs: v 3.3 nm/ps, a 0.587 nm, T 300 K
Lambda_D 2.0 nm, period 1000 nm, wafer 500000 nm
clean conductivity 70 W/(m K), optical energy 40 meV
Debye wavevector: 10.54 1/nm
Debye frequency: 34.78 rad/ps
Debye energy: 22.90 meV, kT: 25.85 meV
tau_D: 0.6061 ps
q: 0.006283 1/nm, X: 0.01257, X^(1/4): 0.3348
classical acoustic heat capacity: 8.191e+05 J/(m^3 K)
Gamma, leading 7/4 law: 0.8712 1/ns
Gamma, two terms: 0.6106 1/ns
Gamma, full root: 0.6399 1/ns
decay time, full root: 1.563 ns
apparent conductivity: 13.28 W/(m K)
local exponent, pure model: 1.678
anharmonic time at w_D: 7.847 ps, b: 0.0772
b^2: 0.00596, period where X=b^2: 2107 nm
optical/classical acoustic heat capacity: 0.822
change of Gamma, anharmonic, all collisions thermalize: -14.29 %
change of Gamma, anharmonic, quartic part elastic: -19.57 %
change of Gamma, quantum heat capacity: +2.18 %
change of Gamma, optical heat storage: -46.26 %
change of Gamma, bent dispersion: -30.68 %
change of Gamma, wafer faces: +0.01 %
Gamma, all effects together: 0.1851 1/ns
local exponent, all effects: 1.559
local exponent, anharmonic only added: 1.739
OK
```
